# How a dewetting time changes when every length is halved: test program

```python
"""Result under test: when all lengths of a film with a hole are halved, an
isotropic dewetting event driven by surface diffusion is 16 times shorter.

Surface motion: normal velocity = B * (surface Laplacian of K),
  B = D_s * gamma * Omega**2 * nu / (k*T)
K      sum of principal curvatures, positive on a convex solid
D_s    surface diffusivity         gamma  surface energy
Omega  atomic volume               nu     surface atoms per area
The film height h(r,t) surrounds a hole of radius a(t) in a cell of radius R.
At the hole edge h = 0, the contact angle is fixed and the flux is zero.
Simulation lengths are in nm and times in s.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.special import j0


def surface_rate(r, h, inner_slope, B, cap_length=0.0, anisotropy=0.0):
    """Height rate at fixed r, and curvature K, by finite volumes."""
    face = 0.5 * (r[1:] + r[:-1])
    dr = np.diff(r)
    slope = np.diff(h) / dr
    stretch = np.sqrt(1 + slope**2)
    edges = np.concatenate(([r[0]], face, [r[-1]]))
    area = 0.5 * np.diff(edges**2)
    inner = r[0] * inner_slope / np.sqrt(1 + inner_slope**2)
    tilt = np.concatenate(([inner], face * slope / stretch, [0.0]))
    K = -np.diff(tilt) / area
    # cap_length > 0 selects the exponential Gibbs-Thomson relation
    drive = np.expm1(cap_length * K) / cap_length if cap_length > 0 else K
    mobility = 1 + anisotropy * np.cos(4 * np.arctan(slope))
    current = face * mobility / stretch * np.diff(drive) / dr
    current = np.concatenate(([0.0], current, [0.0]))
    return B * np.diff(current) / area, K


def film_volume(r, h):
    """Film volume divided by 2*pi, trapezoidal rule."""
    return np.sum(0.5 * (r[1:] * h[1:] + r[:-1] * h[:-1]) * np.diff(r))


def dewet(thickness, hole, cell, B, angle, intervals,
          cap_length=0.0, anisotropy=0.0):
    """Follow the hole until its radius has doubled."""
    m = np.tan(angle)
    xi = np.linspace(0, 1, intervals + 1)
    s = np.expm1(2.0 * xi) / np.expm1(2.0)
    r_start = hole + (cell - hole) * s
    h_start = thickness * (1 - np.exp(-(r_start - hole) * m / thickness))

    def rhs(t, y):
        a = y[0]
        h = np.concatenate(([0.0], y[1:]))
        r = a + (cell - a) * s
        rate, _ = surface_rate(r, h, m, B, cap_length, anisotropy)
        edge_speed = -rate[0] / m
        carried = np.gradient(h, r) * (1 - s) * edge_speed
        return np.concatenate(([edge_speed], rate[1:] + carried[1:]))

    def doubled(t, y):
        return y[0] - 2 * hole
    doubled.terminal = True
    doubled.direction = 1

    y_start = np.concatenate(([hole], h_start[1:]))
    sol = solve_ivp(rhs, (0, 1e6 * thickness**4 / B), y_start, method="BDF",
                    events=doubled, rtol=1e-5, atol=1e-6 * thickness)
    assert sol.success and len(sol.t_events[0]) == 1, "hole did not double"
    y_end = sol.y_events[0][0]
    h_end = np.concatenate(([0.0], y_end[1:]))
    r_end = y_end[0] + (cell - y_end[0]) * s
    v_start = film_volume(r_start, h_start)
    top = int(np.argmax(h_end))
    K_start = surface_rate(r_start, h_start, m, B)[1]
    return {"time": sol.t_events[0][0], "rim": h_end[top],
            "valley": h_end[top:].min(), "K_max": K_start.max(),
            "volume_error": abs(film_volume(r_end, h_end) / v_start - 1)}


# Dimensions as exponents of (metre, second, kilogram)
dim = {"t": sp.Matrix([0, 1, 0]), "h": sp.Matrix([1, 0, 0]),
       "D": sp.Matrix([2, -1, 0]), "gamma": sp.Matrix([0, -2, 1]),
       "Omega": sp.Matrix([3, 0, 0]), "nu": sp.Matrix([-2, 0, 0]),
       "kT": sp.Matrix([2, -2, 1])}
all_dims = sp.Matrix.hstack(*dim.values())
bare_groups = len(all_dims.nullspace())
dim_B = dim["D"] + dim["gamma"] + 2 * dim["Omega"] + dim["nu"] - dim["kT"]
null = sp.Matrix.hstack(dim["t"], dim_B, dim["h"]).nullspace()
assert len(null) == 1
group = null[0] / null[0][0]
length_power = -int(group[2])
predicted = 2.0**length_power
assert group[1] == 1 and bare_groups > 1

# The surface operator must damp a small Bessel ripple at the rate k**4
r_test = np.linspace(1, 6, 401)
k_test, ripple = 3.0, 1e-4
numeric = surface_rate(r_test, ripple * j0(k_test * r_test), 0.0, 1.0)[0]
expected = -k_test**4 * ripple * j0(k_test * r_test)
ripple_error = (np.max(np.abs(numeric - expected)[5:-5])
                / np.max(np.abs(expected)))
assert ripple_error < 0.01

# Rough typical constants for copper on a refractory-metal liner
T = 673.0
D_s = 1e-12             # m^2/s
gamma = 1.7             # J/m^2
Omega = 1.18e-29        # m^3
nu = Omega**(-2 / 3)    # 1/m^2
angle_deg = 60.0
angle = np.radians(angle_deg)
kT = const.k * T
B = D_s * gamma * Omega**2 * nu / kT * 1e36    # nm^4/s
cap = gamma * Omega / kT * 1e9                 # nm
h1, a1, R1 = 20.0, 100.0, 400.0                # nm
h2, a2, R2 = h1 / 2, a1 / 2, R1 / 2

# The discrete equations scale exactly, so matching grids would give 16;
# with unequal grids the departure from 16 shows their discretisation difference
large = dewet(h1, a1, R1, B, angle, 100)
small = dewet(h2, a2, R2, B, angle, 80)
fine = dewet(h1, a1, R1, B, angle, 140)
speedup = large["time"] / small["time"]
grid_change = abs(large["time"] / fine["time"] - 1)
assert abs(speedup / predicted - 1) < 0.01     # grid error of two meshes
assert grid_change < 0.01
for run in (large, small, fine):
    assert run["volume_error"] < 0.005         # second-order grid error
    assert run["valley"] > 0                   # film still continuous

# Controls: only some of the lengths are halved
thin_only = dewet(h2, a1, R1, B, angle, 100)
hole_only = dewet(h1, a2, R2, B, angle, 80)
factor_thin = large["time"] / thin_only["time"]
factor_hole = large["time"] / hole_only["time"]
assert 1 < factor_thin < 12 and 1 < factor_hole < 12

# A fixed capillary length breaks the law; angular mobility does not
exp_large = dewet(h1, a1, R1, B, angle, 100, cap_length=cap)
exp_small = dewet(h2, a2, R2, B, angle, 80, cap_length=cap)
factor_exp = exp_large["time"] / exp_small["time"]
assert factor_exp > speedup
aniso = 0.3
ani_large = dewet(h1, a1, R1, B, angle, 100, anisotropy=aniso)
ani_small = dewet(h2, a2, R2, B, angle, 80, anisotropy=aniso)
factor_ani = ani_large["time"] / ani_small["time"]
assert abs(factor_ani / predicted - 1) < 0.01
assert abs(ani_large["time"] / large["time"] - 1) > 0.01

# Sizes of other neglected effects, with rough inputs
Q, dT = 0.8, 5.0                               # eV, K
T_hot = T + dT
B_gain = (T / T_hot) * np.exp(Q * const.e / const.k * (1 / T - 1 / T_hot))
stress, modulus = 200e6, 200e9                 # Pa, biaxial
stress_ratio = stress**2 / modulus * h1 * 1e-9 / gamma
hamaker = 3e-19                                # J
vdw_ratio = hamaker / (6 * np.pi * gamma * (h2 * 1e-9)**2)
D_bulk = 1e-20                                 # m^2/s
bulk_ratio = D_bulk * h1 * 1e-9 / (D_s * Omega * nu)
p_torr = 1e-14                                 # generous upper figure
mass = 63.5 * const.atomic_mass
evap_speed = p_torr * const.torr * Omega / np.sqrt(2 * np.pi * mass * kT)
evap_ratio = evap_speed * large["time"] / (h1 * 1e-9)
assert max(stress_ratio, vdw_ratio, bulk_ratio, evap_ratio) < 0.01

print(f"Independent groups before using B: {bare_groups}")
print(f"Power of length in event time: {length_power}")
print(f"Predicted speed-up: {predicted:.0f}")
print(f"Bessel ripple relative error: {ripple_error:.1e}")
print(f"Temperature: {T:.0f} K; kT = {kT / const.e:.4f} eV")
print(f"Surface diffusivity: {D_s * 1e4:.1e} cm2/s")
print(f"Surface energy: {gamma:.2f} J/m2")
print(f"Atomic volume: {Omega * 1e27:.4f} nm3")
print(f"Surface atom density: {nu * 1e-18:.2f} per nm2")
print(f"Contact angle: {angle_deg:.0f} degrees")
print(f"B: {B:.3e} nm4/s = {B * 1e-36:.3e} m4/s")
print(f"Large film h, a, R: {h1:.0f}, {a1:.0f}, {R1:.0f} nm")
print(f"Small film h, a, R: {h2:.0f}, {a2:.0f}, {R2:.0f} nm")
print(f"Naive time h^4/B, large: {h1**4 / B:.4f} s")
print(f"Naive time h^4/B, small: {h2**4 / B:.4f} s")
print(f"Event time, large: {large['time']:.2f} s")
print(f"Event time, small: {small['time']:.3f} s")
print(f"Phi = B t/h^4, large: {B * large['time'] / h1**4:.1f}")
print(f"Phi = B t/h^4, small: {B * small['time'] / h2**4:.1f}")
print(f"Simulated speed-up: {speedup:.3f}")
print(f"Time change on finer grid: {100 * grid_change:.3f} %")
print(f"Volume error, large: {100 * large['volume_error']:.3f} %")
print(f"Final rim height, large: {large['rim']:.1f} nm")
print(f"Final lowest film beyond rim: {large['valley']:.1f} nm")
print(f"Speed-up, thickness only halved: {factor_thin:.2f}")
print(f"Speed-up, hole and cell only halved: {factor_hole:.2f}")
print(f"Capillary length gamma*Omega/kT: {cap:.2f} nm")
print(f"Initial max K*cap length, large: {cap * large['K_max']:.3f}")
print(f"Initial max K*cap length, small: {cap * small['K_max']:.3f}")
print(f"Exponential-law time, large: {exp_large['time']:.2f} s")
print(f"Exponential-law time, small: {exp_small['time']:.3f} s")
print(f"Exponential-law speed-up: {factor_exp:.2f}")
print(f"Mobility anisotropy amplitude: {aniso:.1f}")
print(f"Anisotropic event time, large: {ani_large['time']:.2f} s")
print(f"Anisotropic speed-up: {factor_ani:.3f}")
print(f"Activation energy: {Q:.1f} eV; temperature offset: {dT:.0f} K")
print(f"B multiplier from that offset: {B_gain:.3f}")
print(f"Film stress: {stress / 1e6:.0f} MPa; "
      f"biaxial modulus: {modulus / 1e9:.0f} GPa")
print(f"Elastic/surface energy, large film: {stress_ratio:.1e}")
print(f"Hamaker constant: {hamaker / const.e:.2f} eV")
print(f"Van der Waals/capillary pressure, small film: {vdw_ratio:.1e}")
print(f"Bulk diffusivity: {D_bulk * 1e4:.1e} cm2/s")
print(f"Bulk/surface transport, large film: {bulk_ratio:.1e}")
print(f"Vapour pressure bound: {p_torr:.0e} Torr")
print(f"Evaporated fraction of thickness, large: {evap_ratio:.1e}")
print("every check passed")
```

It prints:

```
Independent groups before using B: 4
Power of length in event time: 4
Predicted speed-up: 16
Bessel ripple relative error: 2.3e-04
Temperature: 673 K; kT = 0.0580 eV
Surface diffusivity: 1.0e-08 cm2/s
Surface energy: 1.70 J/m2
Atomic volume: 0.0118 nm3
Surface atom density: 19.29 per nm2
Contact angle: 60 degrees
B: 4.915e+05 nm4/s = 4.915e-31 m4/s
Large film h, a, R: 20, 100, 400 nm
Small film h, a, R: 10, 50, 200 nm
Naive time h^4/B, large: 0.3255 s
Naive time h^4/B, small: 0.0203 s
Event time, large: 21.77 s
Event time, small: 1.363 s
Phi = B t/h^4, large: 66.9
Phi = B t/h^4, small: 67.0
Simulated speed-up: 15.969
Time change on finer grid: 0.172 %
Volume error, large: 0.047 %
Final rim height, large: 31.7 nm
Final lowest film beyond rim: 19.8 nm
Speed-up, thickness only halved: 4.32
Speed-up, hole and cell only halved: 3.39
Capillary length gamma*Omega/kT: 2.16 nm
Initial max K*cap length, large: 0.061
Initial max K*cap length, small: 0.122
Exponential-law time, large: 21.44 s
Exponential-law time, small: 1.322 s
Exponential-law speed-up: 16.22
Mobility anisotropy amplitude: 0.3
Anisotropic event time, large: 18.51 s
Anisotropic speed-up: 15.969
Activation energy: 0.8 eV; temperature offset: 5 K
B multiplier from that offset: 1.099
Film stress: 200 MPa; biaxial modulus: 200 GPa
Elastic/surface energy, large film: 2.4e-03
Hamaker constant: 1.87 eV
Van der Waals/capillary pressure, small film: 9.4e-05
Bulk diffusivity: 1.0e-16 cm2/s
Bulk/surface transport, large film: 8.8e-07
Vapour pressure bound: 1e-14 Torr
Evaporated fraction of thickness, large: 2.2e-10
every check passed
```
